**Hard-core interface charges: structure factor and scattering rates**

The program tests \(S(q)=1-2\pi nRJ_1(qR)/q\) for like charges of areal density \(n\) and exclusion radius \(R\), to first order in \(x=\pi nR^2\), where \(q\) is the wavevector transfer. It asserts agreement with direct integration of the correlation hole and, within stated tolerances, with simulated sequential and equilibrium configurations. It also asserts the equilibrium second-order coefficient at \(q=0\), the difference between the two placement histories, the excess of \(S\) above 1 at larger \(q\), and the rule for mixed signs. A sum over final wavevectors confirms the golden-rule integral, and the rate ratios are asserted to obey their bounds and order. For the silicon example at \(x=0.196\), the output shows transport and quantum rates reduced to 0.857 and 0.826 of their random-placement values. The transport ratio becomes 0.908 at 300 K, as an inverse mobility ratio, and 0.943 for a soft core of equal excluded area. The HfO2 layer and metal gate change the absolute mobility by a factor of 8.6 but leave the ratio near 0.858.

## Check in Python

```python
# Result under test: like charges in a plane, density n, no pair closer than R, have
#   S(q) = 1 - 2 pi n R J1(qR)/q + O(x^2),   x = pi n R^2,   q > 0,
# and S(q) multiplies the Born scattering probability of randomly placed charges.
# Second order: pair density outside the core is n^2 (1 + c n A(r)), A = overlap area
# of two discs of radius R; c = 1 in equilibrium, c = 2/3 for sequential placement.
# Units: nm, eV, s; mobility in cm^2/Vs.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import j0, j1, jn_zeros, ai_zeros

rng = np.random.default_rng(12345)


def hole_factor(y):
    """2 J1(y)/y, with its limit 1 at y = 0."""
    y = np.asarray(y, dtype=float)
    safe = np.where(y < 1e-8, 1.0, y)
    return np.where(y < 1e-8, 1.0, 2 * j1(safe) / safe)


def s_first(q, n, R):
    return 1 - np.pi * n * R**2 * hole_factor(np.asarray(q) * R)


GL_X, GL_W = np.polynomial.legendre.leggauss(64)


def s_second(q, n, R, c):
    r = R * (1.5 + 0.5 * GL_X)
    w = 0.5 * R * GL_W
    overlap = 2 * R**2 * np.arccos(r / (2 * R)) - 0.5 * r * np.sqrt(4 * R**2 - r**2)
    q = np.asarray(q, dtype=float)
    extra = (j0(q[..., None] * r) * 2 * np.pi * r * overlap * w).sum(-1)
    return s_first(q, n, R) + c * n**2 * extra


# ---------- explicit configurations in a periodic unit box ----------
def squared_distance(points, trial):
    d = points - trial[:, None, :]
    d -= np.rint(d)
    return d[..., 0]**2 + d[..., 1]**2


def sequential_placement(count, copies, core):
    pos = np.empty((copies, count, 2))
    for i in range(count):
        todo = np.arange(copies)
        while todo.size:
            trial = rng.random((todo.size, 2))
            ok = np.ones(todo.size, dtype=bool)
            if i:
                ok = (squared_distance(pos[todo, :i], trial) > core**2).all(axis=1)
            pos[todo[ok], i] = trial[ok]
            todo = todo[~ok]
    return pos


def relocation_sweep(pos, core):
    for i in range(pos.shape[1]):
        trial = rng.random((pos.shape[0], 2))
        r2 = squared_distance(pos, trial)
        r2[:, i] = 1.0
        ok = (r2 > core**2).all(axis=1)
        pos[ok, i] = trial[ok]


def measured_s(pos, modes, charge=1.0):
    total = 0.0
    for mx, my in modes:
        phase = 2 * np.pi * (mx * pos[..., 0] + my * pos[..., 1])
        re = (charge * np.cos(phase)).sum(axis=1)
        im = (charge * np.sin(phase)).sum(axis=1)
        total += np.mean(re**2 + im**2) / pos.shape[1]
    return total / len(modes)


def predicted(modes, count, core, law):
    q = np.array([2 * np.pi * np.hypot(*m) for m in modes])
    return float(np.mean(law(q, count, core)))


LOW = [(1, 0), (0, 1), (1, 1), (1, -1)]
HIGH = [(m, 0) for m in range(19, 27)] + [(0, m) for m in range(19, 27)]
COUNT = 49


def simulate(x):
    core = np.sqrt(x / (np.pi * COUNT))
    pos = sequential_placement(COUNT, 20000, core)
    s_seq = measured_s(pos, LOW)
    pos = pos[:6000].copy()
    low, high, mixed = [], [], []
    for sweep in range(6):
        relocation_sweep(pos, core)
        if sweep >= 2:
            low.append(measured_s(pos, LOW))
            high.append(measured_s(pos, HIGH))
            signs = np.where(rng.random(pos.shape[:2]) < 0.8, 1.0, -1.0)
            mixed.append(measured_s(pos, LOW, signs))
    return core, s_seq, np.mean(low), np.mean(high), np.mean(mixed)


# ---------- example parameters (rough typical values) ----------
n_charge, R, depth = 0.01, 2.5, 1.0            # nm^-2, nm, nm
n_el, m_t, m_l, g = 0.05, 0.19, 0.916, 4       # nm^-2, masses / m_e, spin x valley
eps_si, eps_ox, eps_hk, t_hk = 11.7, 3.9, 20.0, 2.0
hb2 = const.hbar**2 / const.m_e / const.e * 1e18      # hbar^2/m_e, eV nm^2
coul = const.e / const.epsilon_0 * 1e9                # e^2/eps0, eV nm
hbar_ev = const.hbar / const.e
kB = const.k / const.e
x = np.pi * n_charge * R**2
kF = np.sqrt(4 * np.pi * n_el / g)
EF = hb2 * kF**2 / (2 * m_t)
dos = g * m_t / (2 * np.pi * hb2)
eps_mean = 0.5 * (eps_si + eps_ox)
q_screen = coul * dos / (2 * eps_mean)
y_zero = jn_zeros(1, 1)[0]

print(f"charge density = {n_charge*1e14:.2e} cm^-2; R = {R} nm")
print(f"charge-channel distance = {depth} nm")
print(f"electron density = {n_el*1e14:.2e} cm^-2; mass = {m_t} m_e")
print(f"permittivities Si, SiO2, HfO2 = {eps_si}, {eps_ox}, {eps_hk}")
print(f"x = pi n R^2 = {x:.4f}")
print(f"k_F = {kF:.4f} nm^-1; E_F = {EF*1e3:.2f} meV")
print(f"screening wavenumber = {q_screen:.3f} nm^-1")
print(f"2 k_F R = {2*kF*R:.3f}; sign change at qR = {y_zero:.4f}")

# ---------- structure factor tests ----------
for q in (0.1, 0.8, 2.0):
    hole = quad(lambda r: 2 * np.pi * r * j0(q * r), 0, R)[0]
    assert abs(1 - n_charge * hole - s_first(q, n_charge, R)) < 1e-10
q_small = 0.3 / R
assert abs(s_first(q_small, n_charge, R) - (1 - x * (1 - 0.3**2 / 8))) < 1e-4 * x
coef2 = (s_second(0.0, n_charge, R, 1.0) - (1 - x)) / x**2
assert abs(coef2 - 3 * np.sqrt(3) / (4 * np.pi)) < 1e-5
print(f"second-order coefficient of S(0), equilibrium = {coef2:.4f}")


def law_eq(q, n, r):
    return s_second(q, n, r, 1.0)


def law_seq(q, n, r):
    return s_second(q, n, r, 2 / 3)


core, seq, low, high, _ = simulate(x)
p1 = predicted(LOW, COUNT, core, s_first)
p2 = predicted(LOW, COUNT, core, law_eq)
h1 = predicted(HIGH, COUNT, core, s_first)
h2 = predicted(HIGH, COUNT, core, law_eq)
print(f"simulation, {COUNT} charges per box, x = {x:.3f}:")
print(f" small q: sequential {seq:.3f}, equilibrium {low:.3f}")
print(f" small q: first order {p1:.3f}, second order {p2:.3f}")
print(f" qR {2*np.pi*19*core:.2f}-{2*np.pi*26*core:.2f}: simulated {high:.4f}")
print(f" same band: first order {h1:.4f}, second order {h2:.4f}")
# statistical error about 0.003, fixed-number correction about x(1-x)/COUNT
assert abs(low - p2) < 0.015
assert abs(low - p1) < x**2 and abs(seq - p1) < x**2
assert high > 1.005 and abs(high - h2) < 0.01

x_dense = 0.5
core, seq, low, _, mixed = simulate(x_dense)
d1 = predicted(LOW, COUNT, core, s_first)
d_eq = predicted(LOW, COUNT, core, law_eq)
d_seq = predicted(LOW, COUNT, core, law_seq)
mixed_law = 1 + 0.6**2 * (low - 1)
print(f"simulation at x = {x_dense}, small q:")
print(f" equilibrium {low:.3f}; second order {d_eq:.3f}")
print(f" sequential {seq:.3f}; second order {d_seq:.3f}")
print(f" first order {d1:.3f}")
print(f" 80% plus, 20% minus: {mixed:.3f}; rule {mixed_law:.3f}")
# third order in density is left out of the predictions
assert abs(low - d_eq) < 0.025 and abs(seq - d_seq) < 0.025
assert abs((low - seq) - (d_eq - d_seq)) < 0.017
assert abs(mixed - mixed_law) < 0.02

# ---------- scattering rates ----------
THETA = 0.5 * np.pi * (GL_X + 1)
W_THETA = 0.5 * np.pi * GL_W


def ext_plain(q):
    return coul * np.exp(-q * depth) / (2 * eps_mean * q)


def self_plain(q):
    return coul / (2 * eps_mean * q)


def u_plain(q):
    return ext_plain(q) / (1 + dos * self_plain(q))


def s_random(q):
    return np.ones_like(q)


def s_core(q):
    return s_first(q, n_charge, R)


def rate(k, potential, structure, transport=True):
    k = np.atleast_1d(k)
    q = 2 * k[:, None] * np.sin(THETA / 2)
    weight = (1 - np.cos(THETA)) if transport else 1.0
    integral = (potential(q)**2 * structure(q) * weight * W_THETA).sum(axis=1)
    return n_charge * m_t / (np.pi * hb2 * hbar_ev) * integral


def mobility(tau):
    return const.e * tau / (m_t * const.m_e) * 1e4


r_rand, r_corr = rate(kF, u_plain, s_random)[0], rate(kF, u_plain, s_core)[0]
q_rand = rate(kF, u_plain, s_random, False)[0]
q_corr = rate(kF, u_plain, s_core, False)[0]
ratio_tr, ratio_q = r_corr / r_rand, q_corr / q_rand
upper = 1 - x * float(hole_factor(2 * kF * R))
assert 2 * kF * R < y_zero
assert 1 - x < ratio_q < ratio_tr < upper

# golden rule as a sum over final wavevectors with a narrow Gaussian in energy
step = 0.002
axis = (np.arange(-300, 300) + 0.5) * step
kx, ky = np.meshgrid(axis, axis)
kk = np.hypot(kx, ky)
width = 0.025 * EF
delta = np.exp(-0.5 * ((hb2 * kk**2 / (2 * m_t) - EF) / width)**2)
delta /= width * np.sqrt(2 * np.pi)
qq = np.hypot(kx - kF, ky)
summed = (u_plain(qq)**2 * s_core(qq) * (1 - kx / kk) * delta).sum() * step**2
summed *= 2 * np.pi / hbar_ev * n_charge / (2 * np.pi)**2
assert abs(summed / r_corr - 1) < 0.01

for deg in (0, 30, 90, 180):
    q = 2 * kF * np.sin(np.radians(deg) / 2)
    print(f"angle {deg:3d} deg: q = {q:.4f} nm^-1, S = {float(s_core(q)):.4f}")
print(f"transport rate random, correlated = {r_rand:.3e}, {r_corr:.3e} s^-1")
print(f"same by wavevector sum, correlated = {summed:.3e} s^-1")
print(f"quantum rate random, correlated = {q_rand:.3e}, {q_corr:.3e} s^-1")
print(f"rate ratio: transport {ratio_tr:.4f}, quantum {ratio_q:.4f}")
print(f"bounds on transport ratio = {1-x:.4f}, {upper:.4f}")
print(f"mobility random = {mobility(1/r_rand):.0f} cm^2/Vs")
print(f"mobility correlated = {mobility(1/r_corr):.0f} cm^2/Vs")

# ---------- size of neglected effects ----------
ratio_2 = rate(kF, u_plain, lambda q: law_eq(q, n_charge, R))[0] / r_rand
print(f"transport ratio with second order in density = {ratio_2:.4f}")


def thermal_mobility(T, structure):
    kT = kB * T
    mu = kT * np.log(np.expm1(n_el / (dos * kT)))
    e_max = max(mu, 0) + 20 * kT
    energy = (np.arange(1500) + 0.5) * e_max / 1500
    w = e_max / 1500 / (4 * kT * np.cosh((energy - mu) / (2 * kT))**2)
    k = np.sqrt(2 * m_t * energy / hb2)
    q_grid = np.linspace(1e-5, 2.05 * k[-1], 800)
    drop = np.sqrt(np.clip(1 - (2 * k / q_grid[:, None])**2, 0, None))
    pol = dos * ((1 - drop) * w).sum(axis=1)
    assert abs(pol[0] / (dos * (1 - np.exp(-n_el / (dos * kT)))) - 1) < 0.01

    def u_thermal(q):
        return ext_plain(q) / (1 + np.interp(q, q_grid, pol) * self_plain(q))
    tau = 1 / rate(k, u_thermal, structure)
    return mobility((tau * energy * w).sum() / (energy * w).sum())


assert abs(thermal_mobility(2.0, s_core) * r_corr / mobility(1.0) - 1) < 0.03
hot_rand, hot_corr = thermal_mobility(300, s_random), thermal_mobility(300, s_core)
print(f"300 K mobility random, correlated = {hot_rand:.0f}, {hot_corr:.0f} cm^2/Vs")
print(f"300 K inverse mobility gain = {hot_rand/hot_corr:.4f}")
e_zero = hb2 * (y_zero / (2 * R))**2 / (2 * m_t)
print(f"all angles suppressed below E = {e_zero*1e3:.1f} meV; kT = {kB*300e3:.1f} meV")


def layered(q, e_hk, t):
    """Bare potential at the channel: from the interface charge, and its own."""
    th = np.tanh(q * depth)
    gate = e_hk * q / np.tanh(q * t)
    down = eps_ox * q * (eps_si + eps_ox * th) / (eps_ox + eps_si * th)
    fall = np.cosh(q * depth) + eps_si / eps_ox * np.sinh(q * depth)
    up = eps_ox * q * (gate + eps_ox * q * th) / (eps_ox * q + gate * th)
    return coul / (gate + down) / fall, coul / (eps_si * q + up)


lim_ext, lim_self = layered(0.5, eps_ox, 1e3)
assert abs(lim_ext / ext_plain(0.5) - 1) < 1e-9
assert abs(lim_self / self_plain(0.5) - 1) < 1e-9


def u_layered(q):
    ext, own = layered(q, eps_hk, t_hk)
    return ext / (1 + dos * own)


lay_rand, lay_corr = rate(kF, u_layered, s_random)[0], rate(kF, u_layered, s_core)[0]
print(f"with {t_hk} nm HfO2 and metal gate: ratio = {lay_corr/lay_rand:.4f}")
print(f" mobility correlated = {mobility(1/lay_corr):.0f} cm^2/Vs")

# triangular-well levels in the mean field of the channel charge
force = coul * n_el / 2 / eps_si
zeros = -ai_zeros(2)[0]
lev = zeros * (hb2 / (2 * m_l))**(1 / 3) * force**(2 / 3)
lev_side = zeros * (hb2 / (2 * m_t))**(1 / 3) * force**(2 / 3)
centroid = 2 * lev[0] / (3 * force)
b = 3 / centroid


def own_factor(q):
    return b * (8 * b**2 + 9 * b * q + 3 * q**2) / (8 * (b + q)**3)


def profile(z):
    return 0.5 * b**3 * z**2 * np.exp(-b * z)


direct = 2 * dblquad(lambda z2, z1: profile(z1) * profile(z2) * np.exp(-0.5 * (z1 - z2)),
                     0, 30 / b, 0, lambda z1: z1)[0]
assert abs(direct - own_factor(0.5)) < 1e-5


def u_thick(q):
    return ext_plain(q) * (b / (b + q))**3 / (1 + dos * self_plain(q) * own_factor(q))


th_rand, th_corr = rate(kF, u_thick, s_random)[0], rate(kF, u_thick, s_core)[0]
print(f"channel centroid {centroid:.2f} nm: ratio = {th_corr/th_rand:.4f}")
print(f" mobility correlated = {mobility(1/th_corr):.0f} cm^2/Vs")

kT = kB * 300
dos_side = dos * 2 * np.sqrt(m_t * m_l) / m_t


def populations(mu):
    main = dos * kT * np.log1p(np.exp((mu - lev) / kT))
    side = dos_side * kT * np.log1p(np.exp((mu - lev_side) / kT))
    return main, side


mu = brentq(lambda v: sum(p.sum() for p in populations(v)) - n_el, -1, 1)
fraction = populations(mu)[0][0] / n_el
print(f"share of electrons in lowest subband at 300 K = {fraction:.2f}")


# soft core: screened repulsion frozen in at a temperature that gives the same area
def soft_exponent(r, length):
    s = np.sqrt(r**2 + 4 * t_hk**2)
    return length * 4 * t_hk**2 / (r * s * (s + r))


def excluded_area(length):
    def f(r):
        return -2 * np.pi * r * np.expm1(-soft_exponent(r, length))
    return quad(f, 0, 10)[0] + quad(f, 10, np.inf)[0]


length = brentq(lambda v: excluded_area(v) - np.pi * R**2, 0.05, 20)
T_freeze = coul / (4 * np.pi * 0.5 * (eps_ox + eps_hk) * length * kB)
r_grid = (np.arange(6000) + 0.5) * 0.05
hole_soft = -2 * np.pi * r_grid * np.expm1(-soft_exponent(r_grid, length)) * 0.05


def s_soft(q):
    return 1 - n_charge * (j0(q[..., None] * r_grid) * hole_soft).sum(axis=-1)


ratio_soft = rate(kF, u_plain, s_soft)[0] / r_rand
print(f"soft core of equal area: freeze-in T = {T_freeze:.0f} K")
print(f" transport ratio with soft core = {ratio_soft:.4f}")

q_all = 2 * kF * np.sin(THETA / 2)
tan_phase = m_t / (2 * hb2) * (u_plain(q_all) * W_THETA).sum() / np.pi
print(f"Born s-wave phase shift = {np.arctan(tan_phase):.3f} rad")
print(f"k_F times mean free path = {2*EF/(hbar_ev*r_corr):.1f}")
print("PASS")
```

Output:

```
charge density = 1.00e+12 cm^-2; R = 2.5 nm
charge-channel distance = 1.0 nm
electron density = 5.00e+12 cm^-2; mass = 0.19 m_e
permittivities Si, SiO2, HfO2 = 11.7, 3.9, 20.0
x = pi n R^2 = 0.1963
k_F = 0.3963 nm^-1; E_F = 31.50 meV
screening wavenumber = 1.841 nm^-1
2 k_F R = 1.982; sign change at qR = 3.8317
second-order coefficient of S(0), equilibrium = 0.4135
simulation, 49 charges per box, x = 0.196:
 small q: sequential 0.815, equilibrium 0.826
 small q: first order 0.805, second order 0.821
 qR 4.26-5.83: simulated 1.0243
 same band: first order 1.0223, second order 1.0239
simulation at x = 0.5, small q:
 equilibrium 0.602; second order 0.607
 sequential 0.577; second order 0.575
 first order 0.512
 80% plus, 20% minus: 0.856; rule 0.857
angle   0 deg: q = 0.0000 nm^-1, S = 0.8037
angle  30 deg: q = 0.2052 nm^-1, S = 0.8100
angle  90 deg: q = 0.5605 nm^-1, S = 0.8481
angle 180 deg: q = 0.7927 nm^-1, S = 0.8855
transport rate random, correlated = 2.307e+12, 1.977e+12 s^-1
same by wavevector sum, correlated = 1.977e+12 s^-1
quantum rate random, correlated = 4.446e+12, 3.674e+12 s^-1
rate ratio: transport 0.8570, quantum 0.8262
bounds on transport ratio = 0.8037, 0.8855
mobility random = 4013 cm^2/Vs
mobility correlated = 4683 cm^2/Vs
transport ratio with second order in density = 0.8608
300 K mobility random, correlated = 3787, 4169 cm^2/Vs
300 K inverse mobility gain = 0.9084
all angles suppressed below E = 117.8 meV; kT = 25.9 meV
with 2.0 nm HfO2 and metal gate: ratio = 0.8582
 mobility correlated = 40235 cm^2/Vs
channel centroid 1.60 nm: ratio = 0.8486
 mobility correlated = 11876 cm^2/Vs
share of electrons in lowest subband at 300 K = 0.61
soft core of equal area: freeze-in T = 1476 K
 transport ratio with soft core = 0.9425
Born s-wave phase shift = 0.380 rad
k_F times mean free path = 48.4
PASS
```
